Dear colleague,

A lattice-parameter measurement and a displacement measurement on the same defect probe one tensor, the first moment of its Kanzaki forces. The six problems below build that statement and end with carbon in body-centred cubic iron.

Repeated Cartesian indices are summed, except where an index names a fixed axis, and a comma denotes a derivative, $G_{ij,k}=\partial G_{ij}/\partial x_k$. The origin sits at the defect, $\mathbf R(n)$ is the position of host atom $n$ in the perfect crystal, and tensile stress is positive.

\section*{Problem 1. Balance of the forces}

A finite host crystal with free surfaces is in equilibrium without external load. Its force constants are $\Phi_{ij}(n,m)=\Phi_{ji}(m,n)$. An interstitial atom displaces the host atoms by $u_i(n)$. The Kanzaki forces are the forces that produce the same displacements in the perfect harmonic crystal:
\begin{equation}
F_i(n)=\sum_m \Phi_{ij}(n,m)\,u_j(m).
\label{kanzaki}
\end{equation}
Show that they have zero sum and zero torque, and that
\begin{equation}
P_{ij}=\sum_n F_i(n)R_j(n)
\label{moment}
\end{equation}
is symmetric and independent of the origin.

\textbf{Solution.} A rigidly shifted or rotated crystal is still in equilibrium. Differentiating this condition with respect to the shift or the angle gives $\sum_m\Phi_{ij}(n,m)w_j(m)=0$ for every infinitesimal rigid motion $w$. With the symmetry of $\Phi$,
\begin{equation}
\sum_n w_i(n)F_i(n)=\sum_{n,m}u_j(m)\Phi_{ji}(m,n)w_i(n)=0 .
\end{equation}
A constant $w_i$ gives $\sum_nF_i(n)=0$. A rotation $w_i=\omega_{ij}R_j$ with $\omega_{ij}=-\omega_{ji}$ gives $\omega_{ij}P_{ij}=0$ for every antisymmetric $\omega$. This is zero torque, and it means $P_{ij}=P_{ji}$. Moving the origin by $\mathbf c$ changes $P_{ij}$ by $-c_j\sum_nF_i(n)=0$.

\section*{Problem 2. The tensor of an octahedral interstitial}

An interstitial occupies an octahedral site of a bcc crystal with cubic lattice parameter $a$. Two host atoms lie at $(0,0,\pm a/2)$ and four at $(\pm a/2,\pm a/2,0)$. Let the Kanzaki forces act on these six atoms alone and point radially outward, with magnitude $f_1$ on each of the two and $f_2$ on each of the four. Find $P_{ij}$.

\textbf{Solution.} The two axial atoms contribute $2f_1(a/2)$ to $P_{33}$. Each of the four others carries a force component of magnitude $f_2/\sqrt2$ along $x$ and along $y$, at coordinates of magnitude $a/2$ with the same signs. Hence
\begin{equation}
P_{33}\equiv P_\parallel=af_1,\qquad
P_{11}=P_{22}\equiv P_\perp=4\,\frac{f_2}{\sqrt2}\,\frac a2=\sqrt2\,af_2 .
\label{site}
\end{equation}
The products $F_1R_2$ cancel over the four signs, and the other off-diagonal products vanish one by one. The tensor is tetragonal, with its axis along the line joining the two nearest atoms.

\section*{Problem 3. The far field}

Place the same forces in an infinite elastic medium. Let $G_{ij}(\mathbf r)$ be the displacement along $i$ at $\mathbf r$ caused by a unit force along $j$ at the origin. Find the leading displacement at distances larger than the extent of the forces.

\textbf{Solution.} Superposition and a Taylor expansion in $\mathbf R(n)$ give
\begin{equation}
u_i(\mathbf r)=\sum_nG_{ij}(\mathbf r-\mathbf R(n))F_j(n)
=G_{ij}\sum_nF_j(n)-G_{ij,k}\sum_nF_j(n)R_k(n)+\dots
\end{equation}
The first term vanishes by Problem 1, so the leading term is
\begin{equation}
u_i(\mathbf r)=-G_{ij,k}(\mathbf r)\,P_{jk}.
\label{far}
\end{equation}
The Green function solves
\begin{equation}
C_{ijkl}G_{km,jl}+\delta_{im}\delta(\mathbf r)=0 .
\label{green}
\end{equation}
Two derivatives of $G$ scale like $\delta(\mathbf r)$, which has degree $-3$. Thus $G$ has degree $-1$, and \eqref{far} decays as $r^{-2}$. The next term contains $\sum_nF_jR_kR_l$ and decays as $r^{-3}$. For the site of Problem 2 that sum is zero, because atoms at $\mathbf R$ and $-\mathbf R$ carry opposite forces.

\section*{Problem 4. Displacement along a cube axis}

The medium is cubic, with $C_{44}>0$, $C_{11}>|C_{12}|$ and $C_{11}+2C_{12}>0$. The tensor $P$ is diagonal in the cube axes. Evaluate \eqref{far} on such an axis without assuming isotropy.

\textbf{Solution.} Let $\mathbf n$ be a unit vector, $\Lambda_{ik}=C_{ijkl}n_jn_l$ and $M=\Lambda^{-1}$. The plane-wave decomposition $\delta(\mathbf r)=-(8\pi^2)^{-1}\int\delta''(\mathbf n\cdot\mathbf r)\,d\Omega$ shows that
\begin{equation}
G_{ij}(\mathbf r)=\frac1{8\pi^2}\int M_{ij}(\mathbf n)\,\delta(\mathbf n\cdot\mathbf r)\,d\Omega
\end{equation}
solves \eqref{green}. Put $\mathbf r=(0,0,r)$ with $r>0$, and write $\mathbf n=(\sqrt{1-\mu^2}\cos\varphi,\sqrt{1-\mu^2}\sin\varphi,\mu)$. Since $\delta'(r\mu)=\delta'(\mu)/r^2$, one integration by parts turns \eqref{far} into
\begin{equation}
u_3=\frac1{8\pi^2r^2}\int_0^{2\pi}\left.\frac{\partial}{\partial\mu}\bigl(M_{3j}P_{jk}n_k\bigr)\right|_{\mu=0}d\varphi .
\label{ring}
\end{equation}
In a cubic crystal the diagonal entries of $\Lambda$ are $C_{11}n_i^2+C_{44}(1-n_i^2)$, and the off-diagonal ones are $(C_{12}+C_{44})n_in_j$. Let $A$ be the upper left $2\times2$ block of $\Lambda$ at $\mu=0$. To first order in $\mu$, with $\alpha,\beta'=1,2$,
\begin{equation}
M_{33}=\frac1{C_{44}},\qquad
M_{3\alpha}=-\mu\,\frac{C_{12}+C_{44}}{C_{44}}\,(A^{-1})_{\alpha\beta'}n_{\beta'} .
\end{equation}
For $P_{11}=P_{22}$ the derivative in \eqref{ring} is therefore $[P_{33}-(C_{12}+C_{44})\,q\,P_{11}]/C_{44}$, where $q=n_\alpha(A^{-1})_{\alpha\beta'}n_{\beta'}$. With $H=C_{11}-C_{12}-2C_{44}$ and $t=\cos^2\varphi\sin^2\varphi$,
\begin{equation}
q=\frac{C_{44}+2Ht}{C_{11}C_{44}+(C_{11}+C_{12})Ht}
=\frac{2}{C_{11}+C_{12}}-\frac{C_{44}(C_{11}-C_{12})}{(C_{11}+C_{12})\det A},
\end{equation}
because $\det A$ is the denominator of the first fraction. Now $t=\tfrac{1}{4}\sin^{2}(2\varphi)$, and for $c>0$ and $c+d>0$ the angular average of $1/[c+d\sin^{2}(2\varphi)]$ is $1/\sqrt{c(c+d)}$. Here $c=C_{11}C_{44}$ and $c+d=\tfrac14(C_{11}-C_{12})(C_{11}+C_{12}+2C_{44})$, both positive. The average of $(C_{12}+C_{44})q$ is
\begin{equation}
\beta=\frac{2(C_{12}+C_{44})}{C_{11}+C_{12}}
\left[1-\sqrt{\frac{C_{44}(C_{11}-C_{12})}{C_{11}(C_{11}+C_{12}+2C_{44})}}\,\right].
\label{beta}
\end{equation}
If the two transverse entries differ, exchanging the transverse axes shows that each contributes half of the average. For a cube axis $p$ with transverse axes $s$ and $t$, without summation,
\begin{equation}
u_p(r)=\frac{1}{4\pi C_{44}r^2}\left[P_{pp}-\frac{\beta}{2}\,(P_{ss}+P_{tt})\right].
\label{axis}
\end{equation}
The transverse displacement on the axis is zero, since the two mirror planes containing the axis leave both crystal and $P$ unchanged.

\section*{Problem 5. The relaxation volume}

Find the volume change of a finite homogeneous elastic body with traction-free surface that carries the forces $F_i(n)$. Specialise to a cubic crystal. Then compare the result with the outward flux of the infinite-medium field for an isotropic body and $P_{ij}=P_0\delta_{ij}$.

\textbf{Solution.} The body force density is $b_i(\mathbf x)=\sum_nF_i(n)\delta(\mathbf x-\mathbf R(n))$, and equilibrium reads $\sigma_{ik,k}+b_i=0$. Integration by parts, with no traction on the surface, gives
\begin{equation}
\int\sigma_{ij}\,dV=-\int x_j\sigma_{ik,k}\,dV=\int b_ix_j\,dV=P_{ij}.
\end{equation}
With the compliance $S$, the integrated strain is $E_{ij}=\int\varepsilon_{ij}\,dV=S_{ijkl}P_{kl}$, and the relaxation volume is its trace,
\begin{equation}
\Delta V=S_{iijk}P_{jk}.
\end{equation}
In a cubic crystal $\sigma_{ii}=(C_{11}+2C_{12})\varepsilon_{ii}=3B\varepsilon_{ii}$, where $B$ is the bulk modulus. Therefore
\begin{equation}
\Delta V=\frac{\operatorname{tr}P}{3B},\qquad
E_{pp}=\frac{P_{pp}-C_{12}\Delta V}{C_{11}-C_{12}}\quad\text{(no sum)}.
\label{volume}
\end{equation}
The second relation follows from $P_{pp}=(C_{11}-C_{12})E_{pp}+C_{12}\Delta V$. The shape of the body and the position of the defect have dropped out.

For the comparison, isotropy means $C_{11}-C_{12}=2C_{44}$. Then \eqref{beta} reduces to $\beta=1-C_{44}/C_{11}$, and \eqref{axis} gives the radial field $u=P_0/(4\pi C_{11}r^2)$. Its flux through a sphere is $P_0/C_{11}$, whereas \eqref{volume} gives $P_0/B$. In a free sphere of radius $b$ with the defect at its centre, the surface adds a uniform dilatation:
\begin{equation}
u(r)=\frac{P_0}{4\pi C_{11}}\left(\frac1{r^2}+\frac{4C_{44}}{3B}\,\frac r{b^3}\right).
\end{equation}
This field has zero radial stress at $r=b$. Since $C_{11}=B+\tfrac{4}{3}C_{44}$, its flux there is $P_0/B$. The infinite-medium flux is smaller than the relaxation volume by the factor $B/C_{11}$, so the far field must be completed by the surface contribution before it yields $\Delta V$.

\section*{Problem 6. Carbon in bcc iron}

Model a carbon atom in bcc iron by the octahedral site of Problem 2, with an assumed lattice parameter $a=$ 2.9 \AA{} and assumed forces $f_1=$ 5 eV/\AA{} and $f_2=$ 1.8 eV/\AA. The compiled elastic constants at 300 K (Sha 2006) are $C_{11}=$ 232.2 GPa, $C_{12}=$ 135.6 GPa and $C_{44}=$ 117 GPa. Find

(a) the tensor $P$ and the relaxation volume;

(b) the mean strains when 1 percent of carbon, counted per iron atom, occupies sites with parallel axes;

(c) the displacements at $r=$ 20 \AA{} from one carbon atom, along and across its tetragonal axis.

\textbf{Solution.} (a) Equation \eqref{site} gives $P_\parallel=$ 14.5 eV and $P_\perp=$ 7.38 eV. The elastic constants give $B=(C_{11}+2C_{12})/3=$ 168 GPa. From \eqref{volume},
\begin{equation}
\Delta V=\frac{P_\parallel+2P_\perp}{3B},
\end{equation}
which is 9.31 \AA$^3$ per carbon atom in this model.

(b) The integrated strains of the individual atoms add in linear elasticity. Let $x$ be the number of carbon atoms per iron atom and $\Omega=a^3/2$ the host volume per iron atom. The mean strains are $\varepsilon_\parallel=xE_{33}/\Omega$ and $\varepsilon_\perp=xE_{11}/\Omega$. The model crystal lengthens by 0.900 percent along the common axis and shrinks by 0.0681 percent across it. The difference obeys
\begin{equation}
\varepsilon_\parallel-\varepsilon_\perp=\frac{x}{\Omega}\,\frac{P_\parallel-P_\perp}{C_{11}-C_{12}}
\label{tetragonality}
\end{equation}
and amounts to 0.968 percent.

(c) The compiled constants give $\beta=$ 0.983 in \eqref{beta}. Along and across the tetragonal axis, \eqref{axis} becomes
\begin{equation}
u_\parallel=\frac{P_\parallel-\beta P_\perp}{4\pi C_{44}r^2},\qquad
u_\perp=\frac{P_\perp-\tfrac12\beta\,(P_\perp+P_\parallel)}{4\pi C_{44}r^2}.
\label{iron}
\end{equation}
At the stated distance the model host moves outward by 0.197 pm on the tetragonal axis and inward by 0.0919 pm on the two transverse cube axes. Doubling the distance divides both values by four.

The inward motion coexists with a positive relaxation volume. By \eqref{iron}, for positive $P_\perp$ it occurs when
\begin{equation}
\frac{P_\parallel}{P_\perp}>\frac{2-\beta}{\beta}.
\end{equation}
With the compiled constants the threshold is 1.03, while the model tensor has the ratio 1.96.

For your data the relations can be read backwards. The mean strains of a crystal with parallel carbon axes give $\Delta V=\Omega(\varepsilon_\parallel+2\varepsilon_\perp)/x$, and hence $\operatorname{tr}P=3B\Delta V$. Equation \eqref{tetragonality} gives $P_\parallel-P_\perp$. These two combinations fix both entries of $P$, and \eqref{iron} then predicts the far field along the cube axes with no further parameter of the defect.